# A trapped polaron can have uniform density on the Holstein ring: test program

```python
# Result under test: the ground state of one electron on a Holstein ring has
# uniform density 1/N and uniform mean displacement, while the displacement seen
# from the electron, C(d) = sum_j <n_j q_(j+d)>, is concentrated at d = 0.
# H = -t sum(c+_(j+1) c_j + h.c.) + w sum b+_j b_j - w sum_jd f_d n_j q_(j+d)
# q = b + b+ ; w = phonon quantum (eV) ; t = hopping (eV) ; f_d = coupling profile,
# f_d = g at d = 0 only in the Holstein model ; relaxation energy = g^2 w.
# The full ring is diagonalized without using symmetry; an independent calculation
# in the frame of the electron gives the polaron band E(K).
from itertools import combinations
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.special import gammaln
from scipy import constants as const


class PhononSpace:
    """All phonon occupations of a ring with a limited total phonon number."""

    def __init__(self, sites, cutoff):
        bars = np.array(list(combinations(range(sites + cutoff), sites)))
        first = -np.ones((len(bars), 1), dtype=int)
        self.occ = np.diff(np.hstack([first, bars]), axis=1) - 1
        self.sites, self.dim = sites, len(bars)
        self.weights = (cutoff + 2) ** np.arange(sites)
        codes = self.occ @ self.weights
        self.order = np.argsort(codes)
        self.sorted_codes = codes[self.order]
        self.total = self.occ.sum(axis=1)
        self.q = []
        source = np.nonzero(self.total < cutoff)[0]
        for j in range(sites):
            raised = self.occ[source].copy()
            raised[:, j] += 1
            up = sp.csr_matrix((np.sqrt(raised[:, j]), (self.index(raised), source)),
                               shape=(self.dim, self.dim))
            self.q.append((up + up.T).tocsr())
        target = self.index(np.roll(self.occ, -1, axis=1))
        self.shift = sp.csr_matrix((np.ones(self.dim), (target, np.arange(self.dim))),
                                   shape=(self.dim, self.dim))

    def index(self, occupations):
        return self.order[np.searchsorted(self.sorted_codes, occupations @ self.weights)]


def local_profile(sites, g):
    profile = np.zeros(sites)
    profile[0] = g
    return profile


def ring_hamiltonian(space, t, w, profile, offset=0.0):
    """Electron and phonons in the laboratory frame; site 0 lowered by offset."""
    n = space.sites
    step = np.roll(np.eye(n), 1, axis=0)
    h = sp.kron(sp.csr_matrix(-t * (step + step.T)), sp.identity(space.dim))
    h = h + sp.kron(sp.identity(n), sp.diags(w * space.total.astype(float)))
    for j in range(n):
        on_site = sp.csr_matrix(([1.0], ([j], [j])), shape=(n, n))
        force = sum(profile[d] * space.q[(j + d) % n] for d in range(n) if profile[d] != 0)
        h = h - w * sp.kron(on_site, force)
        if j == 0 and offset != 0:
            h = h - offset * sp.kron(on_site, sp.identity(space.dim))
    return h.tocsr()


def frame_ground(space, K, t, w, profile):
    """Lowest state of total momentum K; phonon sites are counted from the electron."""
    phase = np.exp(-1j * K)
    if abs(phase.imag) < 1e-12:
        phase = phase.real
    h = sp.diags(w * space.total.astype(float)) - t * (
        phase * space.shift + np.conj(phase) * space.shift.T)
    for d in range(space.sites):
        if profile[d] != 0:
            h = h - w * profile[d] * space.q[d]
    h = h.tocsr()
    start = np.ones(space.dim, dtype=h.dtype)
    energy, vector = eigsh(h, k=1, which='SA', v0=start, tol=1e-12, ncv=30)
    return float(np.real(energy[0])), vector[:, 0]


def band_width(space, t, w, profile):
    return (frame_ground(space, np.pi, t, w, profile)[0]
            - frame_ground(space, 0.0, t, w, profile)[0])


def measure(space, vector):
    """Density, mean displacement, C(d) and displacement variance at site 0."""
    n = space.sites
    psi = vector.reshape(n, space.dim)
    density = (psi ** 2).sum(axis=1)
    joint = np.array([[psi[j] @ (space.q[i] @ psi[j]) for i in range(n)] for j in range(n)])
    corr = np.array([sum(joint[j, (j + d) % n] for j in range(n)) for d in range(n)])
    mean_q = joint.sum(axis=0)
    square = sum(np.sum((space.q[0] @ psi[j]) ** 2) for j in range(n))
    return density, mean_q, corr, square - mean_q[0] ** 2


def product_state(space, phi, alpha):
    """Electron orbital phi times coherent phonon states of positive amplitudes alpha."""
    logs = space.occ @ np.log(alpha) - 0.5 * gammaln(space.occ + 1).sum(axis=1)
    return np.kron(phi, np.exp(logs - 0.5 * np.sum(alpha ** 2)))


def translate(space, vector):
    """Move electron and lattice together by one site."""
    old = vector.reshape(space.sites, space.dim)
    new = np.zeros_like(old)
    new[:, space.index(np.roll(space.occ, 1, axis=1))] = np.roll(old, 1, axis=0)
    return new.ravel()


# ---------------------------------------------------------------- the example
N, w, t, relaxation, cutoff = 4, 0.1, 0.1, 0.4, 18
g = np.sqrt(relaxation / w)
holstein = local_profile(N, g)
space = PhononSpace(N, cutoff)
H = ring_hamiltonian(space, t, w, holstein)

# Joint translation is a symmetry of H; all off-diagonal elements are non-positive.
trial = np.random.default_rng(1).normal(size=H.shape[0])
assert np.max(np.abs(translate(space, H @ trial) - H @ translate(space, trial))) < 1e-10
assert (H - sp.diags(H.diagonal())).max() < 1e-12

# Classical lattice: self-consistent localized solution and the uniform solution.
step = np.roll(np.eye(N), 1, axis=0)
electron_hop = -t * (step + step.T)
classical_density = np.array([0.97] + [0.03 / (N - 1)] * (N - 1))
for _ in range(500):
    phi = np.abs(np.linalg.eigh(electron_hop - 2 * relaxation * np.diag(classical_density))[1][:, 0])
    classical_density = phi ** 2
E_broken = phi @ electron_hop @ phi - relaxation * np.sum(phi ** 4)
E_uniform = -2 * t - relaxation / N
broken = product_state(space, phi, g * phi ** 2)
flat = product_state(space, np.ones(N) / np.sqrt(N), np.full(N, g / N))
assert abs(broken @ (H @ broken) - E_broken) < 1e-5
assert abs(flat @ (H @ flat) - E_uniform) < 1e-5

# Symmetric sum of the N localized copies.
copy, symmetric = broken, np.zeros_like(broken)
for _ in range(N):
    symmetric = symmetric + copy
    copy = translate(space, copy)
symmetric /= np.linalg.norm(symmetric)
E_symmetric = symmetric @ (H @ symmetric)
density_symmetric = measure(space, symmetric)[0]

# Ground state of the full ring, started from the localized polaron.
energy, vectors = eigsh(H, k=1, which='SA', v0=broken, tol=1e-9, ncv=40)
E_exact, ground = energy[0], vectors[:, 0]
ground = ground * np.sign(ground.sum())
density, mean_q, C, variance = measure(space, ground)
assert ground.min() > -1e-6
assert np.max(np.abs(density - 1 / N)) < 1e-5
assert np.max(np.abs(mean_q - 2 * g / N)) < 1e-4
assert abs(C.sum() - 2 * g) < 1e-4
assert C[0] > 0.8 * 2 * g and variance > 2
assert E_exact < E_symmetric < E_broken < E_uniform
assert np.max(np.abs(density_symmetric - 1 / N)) < 1e-8
overlap_symmetric = (ground @ symmetric) ** 2
overlap_broken = (ground @ broken) ** 2

# Independent calculation in the electron's frame: band, C(d), derivative of energy.
momenta = 2 * np.pi * np.arange(N) / N
band = [frame_ground(space, K, t, w, holstein) for K in momenta]
E_band = np.array([item[0] for item in band])
frame_vectors = np.array([item[1] for item in band]).T
width = E_band[N // 2] - E_band[0]
assert abs(E_band[0] - E_exact) < 1e-7
assert E_band[1:].min() > E_band[0] + 1e-4
phi0 = frame_vectors[:, 0].real
phi0 = phi0 / np.linalg.norm(frame_vectors[:, 0])
if np.linalg.norm(phi0) < 0.999:
    raise AssertionError("momentum-zero vector should be real")
C_frame = np.array([phi0 @ (space.q[d] @ phi0) for d in range(N)])
assert np.max(np.abs(C_frame - C)) < 1e-4
h_g = 1e-3
slope = (frame_ground(space, 0.0, t, w, local_profile(N, g + h_g))[0]
         - frame_ground(space, 0.0, t, w, local_profile(N, g - h_g))[0]) / (2 * h_g)
assert abs(-slope / w - C[0]) < 1e-4

# Weak coupling, and the crossover of the trapped fraction C(0)/(2g).
bare_rise = 2 * t * (1 - np.cos(momenta))
weak = np.array([np.mean(np.cos(momenta * d) * w / (w + bare_rise)) for d in range(N)])
g_weak = 0.05
weak_vector = frame_ground(space, 0.0, t, w, local_profile(N, g_weak))[1]
weak_numeric = np.array([weak_vector @ (space.q[d] @ weak_vector) for d in range(N)]) / (2 * g_weak)
assert np.max(np.abs(weak_numeric - weak)) < 0.01
crossover = []
for g2 in (0.25, 1.0, 2.0, 3.0):
    v = frame_ground(space, 0.0, t, w, local_profile(N, np.sqrt(g2)))[1]
    crossover.append((g2, v @ (space.q[0] @ v) / (2 * np.sqrt(g2))))
fractions = [weak[0]] + [item[1] for item in crossover] + [C[0] / (2 * g)]
assert np.all(np.diff(fractions) > 0)

# Narrow-band formula in its own regime, and the approach to a classical lattice.
t_small = 0.002
narrow_ratio = band_width(space, t_small, w, holstein) / (4 * t_small * np.exp(-g ** 2))
assert abs(narrow_ratio - 1) < 0.01
large_space = PhononSpace(N, 24)
classical_limit = []
for g2 in (2.0, 4.0, 6.0):
    w_now = relaxation / g2
    classical_limit.append((w_now, band_width(large_space, t, w_now, local_profile(N, np.sqrt(g2)))))
assert classical_limit[0][1] > classical_limit[1][1] > classical_limit[2][1] > 0
assert abs(classical_limit[1][1] - width) < 1e-5

# A defect lowers site 0: full ring against the polaron band alone and a bare electron.
form = frame_vectors.conj().T @ frame_vectors / N
pinning = []
for offset in (0.002, 0.005, 0.020):
    H_pin = ring_hamiltonian(space, t, w, holstein, offset)
    pinned = eigsh(H_pin, k=1, which='SA', v0=broken, tol=1e-9, ncv=40)[1][:, 0]
    n_pin, q_pin = measure(space, pinned)[:2]
    assert np.max(np.abs(q_pin - 2 * g * n_pin)) < 1e-3
    c = np.linalg.eigh(np.diag(E_band) - offset * form)[1][:, 0]
    n_band = float(np.real(c.conj() @ form @ c))
    bare_h = electron_hop.copy()
    bare_h[0, 0] -= offset
    n_bare = np.linalg.eigh(bare_h)[1][0, 0] ** 2
    assert abs(n_band - n_pin[0]) < 0.03
    assert n_pin[0] > n_bare
    pinning.append((offset, n_pin[0], n_band, n_bare))
assert pinning[-1][1] > 0.7 and pinning[-1][3] < 0.35

# Exception: triangle with reversed hopping sign has a degenerate ground pair,
# yet its thermal state is uniform.
kT = const.k * 300 / const.e
triangle = PhononSpace(3, 10)
E_tri, V_tri = np.linalg.eigh(ring_hamiltonian(triangle, -t, w, local_profile(3, 1.0)).toarray())
assert abs(E_tri[1] - E_tri[0]) < 1e-9 and E_tri[2] - E_tri[1] > 1e-4
pair = V_tri[:triangle.dim, :2]
pair_density = np.linalg.eigvalsh(pair.T @ pair)[-1]
boltzmann = np.exp(-(E_tri - E_tri[0]) / kT)
boltzmann /= boltzmann.sum()
thermal = ((V_tri ** 2) @ boltzmann).reshape(3, triangle.dim).sum(axis=1)
assert pair_density > 0.4 and np.max(np.abs(thermal - 1 / 3)) < 1e-8

# Sizes of neglected effects for the numbers of the example.
spread = np.array([1.0, 0.25, 0.0, 0.25])
spread *= g / np.linalg.norm(spread)
width_spread = band_width(space, t, w, spread)
width_six = band_width(PhononSpace(6, 14), t, w, local_profile(6, g))
phonon_number = 1 / np.expm1(w / kT)
no_phonon = (1 - np.exp(-w / kT)) ** N
mass = 16 * const.atomic_mass
unit_nm = const.hbar / np.sqrt(2 * mass * w * const.e) * 1e9

print(f"sites {N}, phonon cutoff {cutoff}, basis states {H.shape[0]}")
print(f"phonon quantum {w:.3f} eV, hopping {t:.3f} eV, relaxation energy {relaxation:.3f} eV")
print(f"coupling g {g:.4f}, g^2 {g**2:.3f}, full displacement 2g {2*g:.4f}")
print(f"displacement unit for mass 16 u: {unit_nm:.5f} nm")
print("ground-state density by site:", np.round(density, 6))
print("ground-state mean q by site:", np.round(mean_q, 5))
print(f"mean displacement of each site: {mean_q[0]*unit_nm:.5f} nm")
print("C(d), d = 0..3:", np.round(C, 4), f"sum {C.sum():.4f}")
print(f"displacement at the electron's site: {C[0]*unit_nm:.5f} nm")
print(f"trapped fraction C(0)/(2g): {C[0]/(2*g):.4f}; uncorrelated value {1/N:.4f}")
print(f"C(0) from energy derivative: {-slope/w:.4f}")
print(f"variance of q at one site: {variance:.4f} (uniform product state: {measure(space, flat)[3]:.4f})")
print(f"energy, uniform product state: {E_uniform:.5f} eV")
print(f"energy, localized classical-lattice state: {E_broken:.5f} eV")
print(f"energy, symmetric sum of localized states: {E_symmetric:.5f} eV")
print(f"energy, ground state of full ring: {E_exact:.5f} eV")
print("density of localized state:", np.round(classical_density, 4))
print("density of symmetric sum:", np.round(density_symmetric, 4))
print(f"squared overlap with ground state: localized {overlap_broken:.4f}, symmetric {overlap_symmetric:.4f}")
print("E(K)-E(0), K = 0, pi/2, pi, 3pi/2:", np.round(1e3 * (E_band - E_band[0]), 3), "meV")
print(f"polaron bandwidth {1e3*width:.3f} meV; bare bandwidth {4e3*t:.1f} meV")
print(f"formula 4t exp(-g^2) here: {4e3*t*np.exp(-g**2):.3f} meV")
print(f"numerical width / formula at t = {1e3*t_small:.1f} meV: {narrow_ratio:.5f}")
print("weak-coupling C(d)/(2g), formula:", np.round(weak, 4))
print(f"weak-coupling C(d)/(2g), numerical at g = {g_weak}:", np.round(weak_numeric, 4))
for g2, fraction in crossover:
    print(f"g^2 = {g2:.2f}: trapped fraction {fraction:.4f}")
for w_now, width_now in classical_limit:
    print(f"phonon quantum {1e3*w_now:.1f} meV, same relaxation energy: width {1e3*width_now:.4f} meV")
for offset, n_full, n_band, n_bare in pinning:
    print(f"offset {1e3*offset:.0f} meV: n_0 full {n_full:.4f}, band only {n_band:.4f}, bare electron {n_bare:.4f}")
print(f"triangle, t = {-t:.1f} eV, g = 1: pair splitting below 1e-9 eV, next level {1e3*(E_tri[2]-E_tri[0]):.3f} meV")
print(f"triangle: largest site density within the pair {pair_density:.4f}")
print("triangle: thermal density at 300 K:", np.round(thermal, 6))
print(f"kT at 300 K: {1e3*kT:.2f} meV; kT equals bandwidth at {width*const.e/const.k:.1f} K")
print(f"thermal phonons per mode at 300 K: {phonon_number:.4f}; chance of none on ring {no_phonon:.4f}")
print(f"width with neighbour coupling 1/4 of local, same relaxation: {1e3*width_spread:.3f} meV")
print(f"width on six sites: {1e3*width_six:.3f} meV")
print(f"three times the ring width (not a cubic-lattice width: no small polaron there at this t and relaxation energy): {3e3*width:.2f} meV")
print("success")
```

Printed output:

```
sites 4, phonon cutoff 18, basis states 29260
phonon quantum 0.100 eV, hopping 0.100 eV, relaxation energy 0.400 eV
coupling g 2.0000, g^2 4.000, full displacement 2g 4.0000
displacement unit for mass 16 u: 0.00361 nm
ground-state density by site: [0.25 0.25 0.25 0.25]
ground-state mean q by site: [1. 1. 1. 1.]
mean displacement of each site: 0.00361 nm
C(d), d = 0..3: [3.2742 0.3134 0.099  0.3134] sum 4.0000
displacement at the electron's site: 0.01183 nm
trapped fraction C(0)/(2g): 0.8185; uncorrelated value 0.2500
C(0) from energy derivative: 3.2742
variance of q at one site: 3.1237 (uniform product state: 1.0000)
energy, uniform product state: -0.30000 eV
energy, localized classical-lattice state: -0.42561 eV
energy, symmetric sum of localized states: -0.43154 eV
energy, ground state of full ring: -0.43890 eV
density of localized state: [0.9655 0.0167 0.001  0.0167]
density of symmetric sum: [0.25 0.25 0.25 0.25]
squared overlap with ground state: localized 0.2391, symmetric 0.9406
E(K)-E(0), K = 0, pi/2, pi, 3pi/2: [ 0.     9.635 12.703  9.635] meV
polaron bandwidth 12.703 meV; bare bandwidth 400.0 meV
formula 4t exp(-g^2) here: 7.326 meV
numerical width / formula at t = 2.0 meV: 1.00024
weak-coupling C(d)/(2g), formula: [0.4667 0.2    0.1333 0.2   ]
weak-coupling C(d)/(2g), numerical at g = 0.05: [0.4667 0.2    0.1333 0.2   ]
g^2 = 0.25: trapped fraction 0.4749
g^2 = 1.00: trapped fraction 0.5058
g^2 = 2.00: trapped fraction 0.5698
g^2 = 3.00: trapped fraction 0.6788
phonon quantum 200.0 meV, same relaxation energy: width 58.2147 meV
phonon quantum 100.0 meV, same relaxation energy: width 12.7030 meV
phonon quantum 66.7 meV, same relaxation energy: width 2.5985 meV
offset 2 meV: n_0 full 0.3150, band only 0.3146, bare electron 0.2531
offset 5 meV: n_0 full 0.4375, band only 0.4361, bare electron 0.2579
offset 20 meV: n_0 full 0.8507, band only 0.8411, bare electron 0.2831
triangle, t = -0.1 eV, g = 1: pair splitting below 1e-9 eV, next level 53.135 meV
triangle: largest site density within the pair 0.6325
triangle: thermal density at 300 K: [0.333333 0.333333 0.333333]
kT at 300 K: 25.85 meV; kT equals bandwidth at 147.4 K
thermal phonons per mode at 300 K: 0.0213; chance of none on ring 0.9190
width with neighbour coupling 1/4 of local, same relaxation: 50.021 meV
width on six sites: 12.462 meV
three times the ring width (not a cubic-lattice width: no small polaron there at this t and relaxation energy): 38.11 meV
success
```
